# How Long Does a Surface Dimer Live, and Does It Grow?

## The problem

Two atoms deposited on a crystal surface have met and formed a dimer. The total barrier for its dissociation is $E=0.50$ eV, the total prefactor is $\nu=10^{13}\ \mathrm{s^{-1}}$, and the surface is held at $T=200$ K.

(a) What is the mean time to the first dissociation?

(b) Atoms arrive at a flux $F=0.01$ monolayer per second, and there are $N=0.001$ islands per surface site. Is the dimer more likely to capture a third atom or to dissociate first?

(c) After a dissociation the two atoms are still close together and may meet again. How does this change the answer to (b)?

"Total barrier" means the height of the saddle above the bound state. "Total prefactor" means the sum over all ways out of that state, so it must not be multiplied again by their number. The surface is in thermal equilibrium at fixed $T$, and atoms do not desorb. Energies are in eV and times in seconds; $k_B=8.617333\times10^{-5}$ eV/K.

## A first estimate by scaling

An atom in a bound state makes of order $\nu$ attempts per second, and a fraction $e^{-E/k_BT}$ of them has enough energy to pass the saddle. The lifetime is therefore of order

$$
\tau\sim \frac{1}{\nu}\,e^{E/k_BT}.
$$

Near room temperature $k_BT$ is about $1/40$ eV. At 200 K, roughly two thirds of that temperature, it is about $1/60$ eV. The exponent is then $0.50\times60=30$, and since $e^{30}\approx1.07\times10^{13}$,

$$
\tau\sim\frac{1.07\times10^{13}}{10^{13}\ \mathrm{s^{-1}}}\approx1\ \mathrm{s}.
$$

For (b), share the arriving atoms equally among the islands. Each island receives $F/N=10$ atoms per second, so a third atom comes after about 0.1 s. This is ten times shorter than the estimated lifetime, and the dimer should usually grow.

For (c), treat the separation of the two atoms as a continuous random walk in the plane. Let $h(r)$ be the probability that they meet again, starting at distance $r$, before they reach the distance $R$ at which other islands take over. A small random step leaves $h$ unchanged on average, so $h$ obeys Laplace's equation. Its radial form, $(r h')'=0$, gives $h=A+B\ln r$. With distances in site spacings, $h(1)=1$ and $h(R)=0$ give

$$
h(r)=1-\frac{\ln r}{\ln R}.
$$

The escape probability is $p=1-h=\ln r/\ln R$. To find $R$, note that one island owns $1/N$ sites. On a triangular mesh each site has area $\sqrt3/2$ in units of the squared spacing, so

$$
\pi R^2=\frac{\sqrt3}{2N},\qquad R=16.6 .
$$

A pair that has just separated is at distance $2$ in one of three cases and at $\sqrt3$ in the other two, as shown below. The average of $\ln r$ is $(0.693+2\times0.549)/3=0.597$, and $p\approx0.597/2.81\approx0.21$. If no third atom arrives in the meantime, the pair thus separates and meets several times on average before it parts for good.

## Exact solution

### What the barrier contains

Take two separated atoms as the zero of energy. An atom that hops on the bare surface passes a saddle at $E_d$, the diffusion barrier. The bound pair lies at $-E_b$, where $E_b$ is the bond energy. If the bond leaves the saddle energy unchanged, the climb out of the bound state is

$$
E=E_d-(-E_b)=E_d+E_b .
$$

For the example we choose $E_d=0.30$ eV and $E_b=0.20$ eV, which add to the given 0.50 eV.

Equilibrium checks the energy difference between the bound and free states, but not the height of the saddle, which cancels. Let a single move have the prefactor $\nu_1$ in both directions, and let $P_b$ and $P_f$ be the occupations of one bound and one free configuration. In equilibrium the two flows cancel:

$$
P_b\,\nu_1e^{-(E_d+E_b)/k_BT}=P_f\,\nu_1e^{-E_d/k_BT}
\quad\Rightarrow\quad
\frac{P_b}{P_f}=e^{E_b/k_BT}.
$$

This is the Boltzmann ratio for an energy difference $E_b$, as it must be; at 200 K it is $1.10\times10^5$. The bond energy fixes how often pairs are found bound, but not how fast they break. Used alone as the barrier it would give a lifetime of $1.1\times10^{-8}$ s, which is far too short, because the breaking atom must also climb the diffusion barrier.

### The rate over one saddle

Consider one classical atom of mass $m$ in a well $V(x)$ with its minimum at $V=0$ and a saddle at height $E$. The rate of crossing is the probability density at the saddle times the mean outward velocity. The Maxwell distribution gives

$$
\int_0^\infty v\sqrt{\frac{m}{2\pi k_BT}}\;e^{-mv^2/2k_BT}\,dv
=\sqrt{\frac{m}{2\pi k_BT}}\;\frac{k_BT}{m}
=\sqrt{\frac{k_BT}{2\pi m}} .
$$

The density at the saddle is $e^{-E/k_BT}/Z$, with $Z=\int e^{-V/k_BT}dx$ taken over the well. For $E\gg k_BT$ the atom stays near the bottom, where $V\approx\frac12m\omega^2x^2$, and the Gaussian integral is $Z\approx\sqrt{2\pi k_BT/(m\omega^2)}$. Hence

$$
k_1=\sqrt{\frac{k_BT}{2\pi m}}\sqrt{\frac{m\omega^2}{2\pi k_BT}}\;e^{-E/k_BT}
=\frac{\omega}{2\pi}e^{-E/k_BT}=f\,e^{-E/k_BT}.
$$

In this one-dimensional well the prefactor is the vibration frequency $f$. On a surface it also depends on how stiff the sideways vibration is at the saddle compared with the well. The derivation assumes that an atom which has crossed does not turn back at once; such recrossings would lower the rate.

Rates of independent exits add. On a triangular mesh each atom of the dimer has six neighbouring sites. One is occupied by the partner, two still touch the partner, and three separate the pair. With two atoms there are six exits. The total rate is

$$
k=\nu e^{-E/k_BT},
$$

where $\nu$ is the sum of the six prefactors. Of the three separating sites, one lies at distance 2 from the partner and two at $\sqrt3$, the distances used in the estimate.

### From rate to mean lifetime

Between crossings the atom vibrates many times and loses the memory of its past, so the chance of dissociation in a short time $dt$ is $k\,dt$ whatever the age of the dimer. The probability $S(t)$ of surviving to time $t$ obeys

$$
S(t+dt)=S(t)(1-k\,dt)\quad\Rightarrow\quad \frac{dS}{dt}=-kS,\qquad S(t)=e^{-kt},
$$

with $S(0)=1$. The probability density of the lifetime is $-dS/dt=ke^{-kt}$. Integration by parts gives its mean:

$$
\tau=\int_0^\infty t\,k e^{-kt}dt
=\Big[-te^{-kt}\Big]_0^\infty+\int_0^\infty e^{-kt}dt
=\frac1k=\frac{e^{E/k_BT}}{\nu}.
$$

Now insert the numbers:

$$
k_BT=8.617333\times10^{-5}\times200=0.0172347\ \mathrm{eV},\qquad
\frac{E}{k_BT}=29.011,
$$

$$
k=10^{13}\times2.515\times10^{-13}=2.515\ \mathrm{s^{-1}},\qquad
\tau=\frac{1}{2.515}\ \mathrm{s}=0.398\ \mathrm{s}.
$$

**The mean time to the first dissociation is about 0.40 s.** A random sample of 400 000 lifetimes, drawn from the law for $10^{13}$ independent attempts per second with success probability $2.515\times10^{-13}$, has a mean of 0.397 s. The sample illustrates this law; it does not test its assumptions.

The mean is not the time by which half the dimers have gone. That time follows from $e^{-kt}=1/2$ and is $\ln2/k=0.276$ s. The mean is longer because of the late survivors: a fraction $e^{-2.515}=0.081$ is still bound after 1 s.

### Sensitivity to temperature and barrier

Take the logarithm, $\ln\tau=E/(k_BT)-\ln\nu$, and differentiate at fixed $E$ and $\nu$:

$$
\frac{d\ln\tau}{dT}=-\frac{E}{k_BT^2}=-\frac{29.011}{200\ \mathrm K}=-0.145\ \mathrm{K^{-1}} .
$$

One kelvin changes the lifetime by about 15 percent. Over 20 K the exponential must be used in full: the lifetime is 10.0 s at 180 K and 0.028 s at 220 K. Cooling lengthens it by a factor of 25, while equal heating shortens it by a factor of 14. The factors differ because the exponent depends on $1/T$, which changes more on the cold side.

An error $\delta E$ in the barrier multiplies $\tau$ by $e^{\delta E/k_BT}$. For $\delta E=0.05$ eV the factor is 18. The two digits in "0.40 s" thus belong to the stated inputs; a real barrier known only to within 0.05 eV does not fix even the order of magnitude.

### A third atom arrives

In a steady state without desorption, every deposited atom ends at an island, apart from the few that form new ones. If all islands, including our dimer, have equal catchments, each captures atoms at the rate

$$
G=\frac FN=\frac{0.01}{0.001}=10\ \mathrm{s^{-1}} .
$$

Take the arrivals as random and independent. The first falls between $t$ and $t+dt$ with probability $Ge^{-Gt}dt$, and the dimer is still bound then with probability $e^{-kt}$. The chance that it grows before its first dissociation is

$$
g=\int_0^\infty Ge^{-Gt}e^{-kt}dt=\frac{G}{G+k}=\frac{10}{12.515}=0.80 .
$$

This answers (b): with equal catchments, capture is about four times as likely as dissociation. A dimer among larger islands captures less than an equal share. With half the share, $G=5\ \mathrm{s^{-1}}$ and $g=0.67$, so capture is still the more likely outcome.

The limits mark two nucleation regimes. For $G\gg k$, $g\to1$: nearly every dimer grows, and a single atom is the critical nucleus, since one more atom makes it stable. For $G\ll k$, $g\approx G/k$: most dimers break before a third atom arrives, and a single atom no longer serves as the critical nucleus unless returns, treated below, restore the dimer often enough. The border $G=k$ lies at

$$
G=\nu e^{-E/k_BT_\times}
\quad\Rightarrow\quad
T_\times=\frac{E}{k_B\ln(\nu/G)}=210\ \mathrm K,
$$

with $F$ and $N$ held fixed. In an experiment $N$ itself changes with temperature, and the border has to be found together with it. The example lies only 10 K below this border, so it is not deep in either regime.

### The partners meet again

Let $p$ now be the escape probability on the mesh, with the same outer radius $R$ as in the estimate. Once apart, the pair makes relative hops to six neighbouring positions with equal probability. The return probability at each position is therefore the average of its values at the six neighbours, with $h=1$ where the atoms touch and $h=0$ outside the radius $R=16.6$. Solving these linear equations, and averaging over the three positions reached by a dissociation, gives $p=0.213$. The sharp circle only stands in for the other islands. A real pair can sometimes return from beyond it, which would make $p$ smaller and the mean time to final separation longer.

Leave capture aside for the moment, and let $n$ be the mean number of dissociations up to and including the final one. One dissociation occurs in any case; with probability $1-p$ the pair re-forms and the count begins afresh:

$$
n=1+(1-p)n\quad\Rightarrow\quad n=\frac1p=4.7 .
$$

Each bound period lasts $\tau$ on average, so without capture the time to final separation is

$$
\tau_{\rm f}\approx\frac{\tau}{p}=\frac{0.3976}{0.2131}\ \mathrm s=1.87\ \mathrm s .
$$

The sign $\approx$ stands for the neglected time apart. Solving the full hopping model, with $E_d=0.30$ eV for free hops, gives a total of 0.50 ms for it, about 0.03 percent of $\tau_{\rm f}$. Free atoms hop fast because they do not have to break a bond.

The growth probability $P$ follows from the same reasoning. The dimer grows in its first bound period with probability $g$. Otherwise it breaks, re-forms with probability $1-p$, and has the same prospects as before:

$$
P=g+(1-g)(1-p)P\quad\Rightarrow\quad P=\frac{g}{1-(1-g)(1-p)} .
$$

Insert $g=G/(G+k)$ and $1-g=k/(G+k)$, and multiply numerator and denominator by $G+k$:

$$
P=\frac{G}{G+k-k(1-p)}=\frac{G}{G+kp}=\frac{10}{10+0.536}=0.95 .
$$

This answers (c). Returns raise the growth probability from 0.80 to 0.95, as if the dissociation rate were $kp$. With capture the pair breaks far less often than $n=4.7$ times: the mean number $n_c$ of dissociations obeys $n_c=(1-g)[1+(1-p)n_c]$, so $n_c=k/(G+kp)=0.24$. The result depends only weakly on the outer radius: at the same $G$, the mesh gives $p=0.16$ and $P=0.96$ for $R=42$, and $p=0.28$ and $P=0.93$ for $R=8$. With half the equal share of arriving atoms, $P$ would be 0.90. Capture during the short times apart is left out; at 10 arrivals per second, 0.5 ms brings 0.005 atoms on average. Excursions beyond $R$ take longer, but even 5 ms would bring only 0.05 atoms.

The regime border moves too. In this model $p$ depends on geometry alone, so at fixed $F$ and $N$ the condition $G=kp$ replaces $\ln(\nu/G)=27.63$ by $27.63+\ln0.2131=26.08$. The border rises from 210 K to about 222 K. The mean time to the first dissociation remains 0.40 s: the returns alter what follows that event, not when it happens.

## Comparison of the two

The scaling formula has the same form as the exact one, so the difference between 1.07 s and 0.398 s comes from the rounded thermal energy. The estimate used $1/60=0.0167$ eV instead of 0.0172 eV, which is 3 percent too low. This made the exponent 30 instead of 29.011, and the lifetime too long by

$$
e^{30-29.011}=e^{0.989}=2.7 .
$$

A small relative error in the exponent becomes a large one in the time, because the exponent itself is large. The estimate still gave the right verdict in (b), since capture was faster by a factor of ten there and by a factor of four in the exact solution. Had the two rates been closer, the rounding could have reversed it.

The continuum estimate $p\approx0.21$ agrees with the mesh value 0.213. Such close agreement was not assured, because the walk starts within two spacings of the partner, where a continuous description has no firm basis. The logarithm does show the trend: a lower island density increases $R$, and $p$ falls slowly, as $1/\ln R$.

## What the model leaves out

The barriers and the flux are illustrative values for metal growth on a close-packed face. Nickel serves below only to supply a mass and a rough hop length. They are not computed nickel barriers. A real close-packed face has two kinds of hollow site, a dimer can move as a whole, and atoms interact beyond nearest neighbours. These effects can change both barrier and prefactor. If together they shifted the barrier by 0.05 eV, the lifetime would change by the factor of 18 found above, more than any of the following corrections.

**Prefactor.** Nickel's mass, 58.69 u, allows a rough check. Take $V=\frac E2[1-\cos(2\pi x/L)]$ with $L=0.25$ nm. At the bottom $V''=2\pi^2E/L^2=m\omega^2$, so

$$
f=\frac{\omega}{2\pi}=\frac1L\sqrt{\frac{E}{2m}}=2.56\times10^{12}\ \mathrm{s^{-1}} .
$$

If the sideways vibration is equally stiff in the well and at the saddle, six exits give $1.5\times10^{13}\ \mathrm{s^{-1}}$, of the same order as the given $\nu$. A softer sideways vibration at the saddle would raise this value. With $1.54\times10^{13}\ \mathrm{s^{-1}}$ the lifetime would be $0.398/1.54=0.26$ s. This shows only the order of magnitude: the cosine well has equal minima, whereas the separated pair lies $E_b$ above the dimer, and $f$ scales as $1/L$, so a hop of $L/\sqrt3$ would give 0.15 s.

**Shape of the well.** The cosine well is softer than a parabola, so $Z$ is larger and the rate lower. The next term of the expansion is $-E\pi^4x^4/(3L^4)$. In the parabolic well $\langle x^2\rangle=k_BTL^2/(2\pi^2E)$ and $\langle x^4\rangle=3\langle x^2\rangle^2$, so to leading order $Z$ grows by the fraction

$$
\frac{E\pi^4}{3L^4k_BT}\,\frac{3(k_BT)^2L^4}{4\pi^4E^2}=\frac{k_BT}{4E}=0.009 .
$$

The full integral gives a rate 0.991 times the harmonic one, in agreement.

**Quantum motion.** Let $u=hf/k_BT$. Discrete levels replace the classical partition function $1/u$ of the well by

$$
\sum_{j=0}^\infty e^{-(j+1/2)u}=\frac{1}{2\sinh(u/2)},
$$

which raises the rate by $\sinh(u/2)/(u/2)$ when the classical barrier height is kept. At the top, a parabolic barrier of the same curvature transmits an atom of energy $xk_BT$ above the saddle with probability $1/(1+e^{-2\pi x/u})$. With $y=e^{-2\pi x/u}$ and $a=u/2\pi<1$, the thermal average is

$$
\int_{-\infty}^{\infty}\frac{e^{-x}dx}{1+e^{-2\pi x/u}}
=a\int_0^\infty\frac{y^{a-1}}{1+y}dy=\frac{\pi a}{\sin\pi a}=\frac{u/2}{\sin(u/2)} .
$$

The lower limit may be set to $-\infty$ because the barrier is high. The product of the two factors is $\sinh(u/2)/\sin(u/2)$, which is 1.03 for the nickel estimate: the lifetime is 3 percent shorter. If $10^{13}\ \mathrm{s^{-1}}$ were the frequency of a single vibration instead of a sum over exits, the quantum factor would be 1.62, and the six exits would raise the rate by a further factor of six. The lifetime would then be $0.398/(6\times1.62)\approx0.04$ s. The meaning of the prefactor therefore matters: here it changes the lifetime by a factor of about ten.

The values used here are collected in the numerical output.

## Computed results

```
Total barrier E: 0.5 eV
Diffusion barrier E_d: 0.3 eV
Bond energy E_b: 0.2 eV
Total prefactor nu: 1e+13 1/s
Temperature T: 200 K
Boltzmann constant: 8.617333e-05 eV/K
Thermal energy kB T: 0.0172347 eV
E/(kB T): 29.011
Boltzmann factor: 2.515e-13
Dissociation rate k: 2.515 1/s
Mean lifetime tau: 0.3976 s
Simulated mean lifetime: 0.3972 s
Median lifetime: 0.2756 s
Fraction surviving 1 s: 0.08086
Wrong lifetime from bond energy alone: 1.096e-08 s
Bound/free occupation ratio per site: 1.096e+05
Lifetime at 180 K: 9.986 s
Lifetime at 220 K: 0.02845 s
d ln(tau)/dT: -0.1451 1/K
Barrier error considered: 0.05 eV
Lifetime factor for that barrier error: 18.19
Deposition flux F: 0.01 monolayer/s
Island density N: 0.001 per site
Capture rate G: 10 1/s
Mean capture time: 0.1 s
Growth chance before first dissociation: 0.799
Temperature where G = k: 210 K
Catchment radius: 16.6 site spacings
Escape chance p after a dissociation: 0.2131
Mean number of dissociations: 4.692
Final separation time tau/p: 1.866 s
Final separation time, full model: 1.866 s
Mean total time apart: 0.5007 ms
Growth chance including returns: 0.9491
Nickel mass used: 58.69 u
Rough well length: 0.25 nm
Cosine-well frequency f: 2.564e+12 1/s
Number of exits: 6
Exits times f: 1.539e+13 1/s
Flux rate / harmonic rate: 0.9911
Quantum rate factor at f: 1.0321
Quantum rate factor if f were nu: 1.619
```
